# Zero Free Charge and Zero Total Charge on a Platinum Electrode: test program

```python
# Zero free charge (pzfc) versus zero total charge (pztc) with H and OH adsorption.
# Units: V (eV per e), angstrom, charge in e. E: SHE scale, U = E + k pH: RHE scale.
# s: free charge (minus diffuse ionic charge); h, o: H and OH coverage; n: site density.
# omega = W(s) + s(E0 + cH h + cO o - E) + n[h(U-UH) - o(U-UO) + gH h^2/2 + gO o^2/2
#         + kT sum theta ln theta],  gamma = min omega,  W: Gouy-Chapman-Stern work.
# Claims: -dgamma/dE at fixed pH = Q = s - n h + n o; -dgamma/dE at fixed U = s;
# dQ/dE >= C0 (one pztc); pztc = pzfc only where h = o; s may vanish three times.
import numpy as np, sympy as sp
from scipy import constants as cs
from scipy.optimize import brentq, minimize_scalar
from scipy.integrate import solve_bvp, simpson
from scipy.special import lambertw

T = 298.15; kT = cs.k*T/cs.e; k = kT*np.log(10)
a_site = 2.8; n = 2/(np.sqrt(3)*a_site**2)
CH, eps_r, cM = 0.0125, 80.0, 0.1
eps = eps_r*cs.epsilon_0/cs.e*1e-10; c = cM*1e3*cs.N_A*1e-30
E0, UH, UO, gH, gO = 0.3, 0.25, 0.7, 0.3, 0.2
chiA, chiB = (-0.1, 0.2), (-0.1, 0.5)
s0 = np.sqrt(8*eps*kT*c); kap = np.sqrt(2*c/(eps*kT))
cap = lambda s: 1/(1/CH + 2*kT/np.hypot(s, s0))
C0 = cap(0.0); conv = cs.e*1e16*1e6   # e/A^2 -> microC/cm^2

# diffuse layer: Poisson-Boltzmann solution against the closed-form work
st = 0.004; xg = np.linspace(0, 25, 400)
sol = solve_bvp(lambda x, y: np.vstack([y[1], np.sinh(y[0])]),
                lambda ya, yb: np.array([ya[1] + st/(eps*kap*kT), yb[0]]), xg,
                np.vstack([2*np.exp(-xg), -2*np.exp(-xg)]), tol=1e-8, max_nodes=100000)
assert sol.success
xd = np.linspace(0, 25, 40001); y, yp = sol.sol(xd)
Wnum = st*kT*y[0] - simpson(eps*(kap*kT*yp)**2/2 + 2*c*kT*(np.cosh(y)-1), x=xd)/kap
Wfor = 2*kT*(st*np.arcsinh(st/s0) - np.hypot(st, s0) + s0)
assert abs(Wnum/Wfor - 1) < 1e-5 and abs(y[0]/(2*np.arcsinh(st/s0)) - 1) < 1e-6
assert abs(c/kap*simpson(-2*np.sinh(y), x=xd)/st + 1) < 1e-5

# definition road: minimise omega/n with symbolic gradient and Hessian
S, H, O, Es, Us, cH, cO = sp.symbols('S H O Es Us cH cO'); V = 1 - H - O
W = S**2/(2*CH) + 2*kT*(S*sp.asinh(S/s0) - sp.sqrt(S**2 + s0**2) + s0)
w = (W + S*(E0 + cH*H + cO*O - Es))/n + H*(Us-UH) - O*(Us-UO) + gH*H**2/2 + gO*O**2/2 \
    + kT*(H*sp.log(H) + O*sp.log(O) + V*sp.log(V))
X = (S, H, O); args = X + (Es, Us, cH, cO)
fw = sp.lambdify(args, w, 'math')
fg = sp.lambdify(args, [sp.diff(w, v) for v in X], 'math')
fh = sp.lambdify(args, [[sp.diff(w, u, v) for v in X] for u in X], 'math')
last = [np.array([0.0, 0.3, 0.3])]
def minimise(E, U, chi):
    x = last[0].copy(); p = (E, U, chi[0], chi[1])
    for _ in range(1000):
        g = np.array(fg(*x, *p)); d = -np.linalg.solve(np.array(fh(*x, *p)), g)
        dec = -g @ d; t = 1.0; f0 = fw(*x, *p)
        while True:
            z = x + t*d
            if min(z[1], z[2], 1-z[1]-z[2]) > 0 and fw(*z, *p) <= f0 - 1e-4*t*dec + 1e-14:
                break
            t *= 0.5
        x = z
        if dec < 1e-22:
            last[0] = x
            return x, n*fw(*x, *p)
    raise RuntimeError('no convergence')
state = lambda E, pH, chi: minimise(E, E + k*pH, chi)[0]
gam = lambda E, U, chi: minimise(E, U, chi)[1]
Qof = lambda x: x[0] - n*x[1] + n*x[2]
pztc = lambda pH, chi: brentq(lambda E: Qof(state(E, pH, chi)), 0.05-k*pH, 1-k*pH, xtol=1e-13)
pzfc = lambda pH, chi, lo=E0-0.15, hi=E0+0.25: brentq(
    lambda E: state(E, pH, chi)[0], lo, hi, xtol=1e-13)

# formula road: Frumkin isotherms and hand-written Hessian
def cover(s, U, chi):
    AH = np.exp(-(U-UH+chi[0]*s/n)/kT); AO = np.exp((U-UO-chi[1]*s/n)/kT)
    th = lambda l: np.array([kT/g*lambertw(g/kT*A*np.exp(l)).real
                             for g, A in ((gH, AH), (gO, AO))])
    return th(brentq(lambda l: th(l).sum() + np.expm1(l), -100, 0, xtol=1e-14))
def hess(x, chi):
    s, h, o = x; b = kT/(1-h-o)
    return np.array([[1/cap(s), chi[0], chi[1]], [chi[0], n*(kT/h+b+gH), n*b],
                     [chi[1], n*b, n*(kT/o+b+gO)]])
free_eq = lambda E, pH, chi: E - E0 - np.dot(chi, cover(0.0, E + k*pH, chi))
vv, ww = np.array([1, -n, n]), np.array([0, -n, n])

print(f"T = {T} K, kT = {kT:.5f} eV, k = kT ln10 = {k:.5f} V")
print(f"site spacing = {a_site} A, n = {n:.5f} A^-2")
print(f"n e = {n*conv:.1f} microC/cm^2")
print(f"eps_r = {eps_r}, c = {cM} M = {c:.4e} A^-3, Debye length = {1/kap:.3f} A")
print(f"C_H = {CH} e/(V A^2), sigma0 = {s0:.5e} e/A^2")
print(f"C0 = {C0:.6f} e/(V A^2) = {C0*conv:.2f} microF/cm^2")
print(f"lever n/C0 = {n/C0:.3f} V per monolayer")
print(f"E0 = {E0} V, U_H = {UH} V, U_O = {UO} V, g_H = {gH} eV, g_O = {gO} eV")
print(f"chi_H = {chiA[0]} V, chi_O = {chiA[1]} V (case A), {chiB[1]} V (case B)")
print(f"diffuse work at sigma = {st} e/A^2: PB {Wnum:.6e}, formula {Wfor:.6e} eV/A^2")
for name, chi in (('A', chiA), ('B', chiB)):
    bound = CH/n*(chi[0]**2/(gH+kT) + chi[1]**2/(gO+kT)); assert bound < 1
    for s in (0.0, 0.02):
        for h in np.linspace(0.01, 0.97, 13):
            for o in np.linspace(0.01, 0.99-h, 7):
                assert np.linalg.eigvalsh(np.array(fh(s, h, o, 0., 0., *chi)))[0] > 0
    print(f"convexity number, case {name} = {bound:.4f} (dimensionless)")

# isotherms, both Lippmann equations, total capacitance
dE = 1e-4
for chi in (chiA, chiB):
    for E, pH in ((0.1, 1), (0.3, 1), (0.75, 1), (0.0, 9), (0.4, 7)):
        U = E + k*pH; x = state(E, pH, chi)
        assert np.allclose(cover(x[0], U, chi), x[1:], rtol=1e-8, atol=1e-11)
        assert abs((gam(E-dE, U-dE, chi) - gam(E+dE, U+dE, chi))/(2*dE) - Qof(x)) < 1e-7
        assert abs((gam(E-dE, U, chi) - gam(E+dE, U, chi))/(2*dE) - x[0]) < 1e-8
        Cfd = (Qof(state(E+dE, pH, chi)) - Qof(state(E-dE, pH, chi)))/(2*dE)
        assert abs(Cfd/(vv @ np.linalg.solve(hess(x, chi), vv)) - 1) < 1e-4

print("case A (E in V SHE, charges in e/A^2, slopes in V per pH)")
dp = 1e-3
for pH in (1, 3, 5, 7, 11):
    Ef, Et = pzfc(pH, chiA), pztc(pH, chiA)
    assert abs(Ef - brentq(free_eq, E0-0.15, E0+0.25, args=(pH, chiA), xtol=1e-13)) < 1e-8
    xf, xt = state(Ef, pH, chiA), state(Et, pH, chiA)
    assert (Et-Ef)*(xf[1]-xf[2]) > 0 and abs(Et-Ef) <= abs(Qof(xf))/C0
    Ht = hess(xt, chiA)
    slt = -k*(vv @ np.linalg.solve(Ht, ww))/(vv @ np.linalg.solve(Ht, vv))
    sf = np.dot(chiA, np.linalg.solve(hess(xf, chiA)[1:, 1:], ww[1:])); slf = k*sf/(1-sf)
    assert abs(slt - (pztc(pH+dp, chiA) - pztc(pH-dp, chiA))/(2*dp)) < 2e-6
    assert abs(slf - (pzfc(pH+dp, chiA) - pzfc(pH-dp, chiA))/(2*dp)) < 2e-6
    print(f"pH {pH}: pzfc {Ef:.4f}, pztc {Et:.4f}, gap {Et-Ef:+.4f} V")
    print(f"  at pzfc: th_H {xf[1]:.3e}, th_O {xf[2]:.3e}, Q {Qof(xf):+.3e}")
    print(f"  at pztc: th_H {xt[1]:.3e}, th_O {xt[2]:.3e}, sigma {xt[0]:+.3e}")
    print(f"  slopes: pzfc {slf:+.4f}, pztc {slt:+.4f}; bound on gap {abs(Qof(xf))/C0:.4f} V")
    if pH in (1, 7):
        opt = dict(method='bounded', options={'xatol': 1e-9})
        m1 = minimize_scalar(lambda E: -gam(E, E+k*pH, chiA), bounds=(0.2-k*pH, 0.9-k*pH), **opt)
        m2 = minimize_scalar(lambda E: -gam(E, Ef+k*pH, chiA), bounds=(0.0, 0.7), **opt)
        assert abs(m1.x - Et) < 1e-5 and abs(m2.x - Ef) < 1e-5 and abs(Et-Ef) > 0.02
        print(f"  main: Q(pzfc) {Qof(xf)*conv:+.2f}, sigma(pztc) {xt[0]*conv:+.2f} microC/cm^2")

# dilute closed form; tolerance covers neglected OH, site blocking, diffuse nonlinearity
al = (n/C0 + 2*chiA[0] + gH)/kT; A = np.exp(-(E0 + k - UH)/kT)
thd = lambertw(al*A).real/al; Ed = E0 + thd*(n/C0 + chiA[0])
assert abs(Ed - pztc(1, chiA)) < 5e-4
print(f"dilute form pH 1: a {al:.1f}, A {A:.5f}, theta {thd:.4e}, pztc {Ed:.4f} V")
Ez = pztc(1, (0.0, 0.0)); Efz = pzfc(1, (0.0, 0.0)); assert Ez - Efz > 0.02
print(f"no dipoles, pH 1: pzfc {Efz:.4f} V, pztc {Ez:.4f} V")
# coincidence pH
ths = brentq(lambda t: kT*np.log(t/(1-2*t)) + (UO-UH+(gH+gO)*t)/2, 1e-12, 0.49, xtol=1e-16)
Ustar = (UH+UO)/2 + (gO-gH)*ths/2; pHs = (Ustar - E0 - sum(chiA)*ths)/k
pHn = brentq(lambda p: pztc(p, chiA) - pzfc(p, chiA), 1, 5, xtol=1e-10)
assert abs(pHs - pHn) < 1e-6
print(f"coincidence: theta* {ths:.4e}, U* {Ustar:.5f} V RHE, pH* {pHs:.4f}")

# case B: several zeros of the free charge, one zero of the total charge
chi = chiB[1]; lo, hi = 4*kT + gO, np.sqrt(n*(4*kT+gO)/CH); assert chiA[1] < lo < chi < hi
r = np.sqrt(1 - 4*kT/(chi-gO)); tf = np.array([(1+r)/2, (1-r)/2])
pf = (UO - E0 + (gO-chi)*tf + kT*np.log(tf/(1-tf)))/k
print(f"case B: window for chi_O {lo:.4f} to {hi:.4f} V")
print(f"folds: theta {tf[0]:.4f}, {tf[1]:.4f}; pH {pf[0]:.3f}, {pf[1]:.3f}")
Eg = np.arange(E0-0.1503, E0+0.55, 0.002)
def scan(pH):
    xs = np.array([state(E, pH, chiB) for E in Eg]); Q = xs[:, 0] + n*(xs[:, 2]-xs[:, 1])
    assert np.min(np.diff(Q)/np.diff(Eg)) >= C0 and np.sum(Q[1:]*Q[:-1] < 0) == 1
    return np.nonzero(xs[1:, 0]*xs[:-1, 0] < 0)[0]
for pH, num in ((pf[0]-.05, 1), (pf[0]+.05, 3), (pf[1]-.05, 3), (pf[1]+.05, 1)):
    assert len(scan(pH)) == num
idx = scan(4); assert len(idx) == 3
roots = [pzfc(4, chiB, Eg[i], Eg[i+1]) for i in idx]
for i, E in zip(idx, roots):
    assert abs(E - brentq(free_eq, Eg[i], Eg[i+1], args=(4, chiB), xtol=1e-13)) < 1e-8
    print(f"pH 4 pzfc: {E:.4f} V SHE, {E+4*k:.4f} V RHE, th_O {state(E, 4, chiB)[2]:.4f}")
print(f"pH 4 pztc: {pztc(4, chiB):.4f} V SHE")
Em = roots[1]; th = state(Em, 4, chiB)[2]
K = n*(kT/(th*(1-th)) + gO); D = K/C0 - chi**2
ds, dQ = (K - n*chi)/D, (K - 2*n*chi + n*n/C0)/D
xp, xm = state(Em+dE, 4, chiB), state(Em-dE, 4, chiB)
assert ds < 0 and abs((xp[0]-xm[0])/(2*dE)/ds - 1) < 1e-4
assert abs((Qof(xp)-Qof(xm))/(2*dE)/dQ - 1) < 1e-4
print(f"middle pzfc: K {K:.5f} eV/A^2, D {D:.4f} V^2")
print(f"middle pzfc: dsigma/dE {ds:+.5f}, dQ/dE {dQ:.4f} e/(V A^2)")
print("finished without a failed check")
```

Printed output:

```
T = 298.15 K, kT = 0.02569 eV, k = kT ln10 = 0.05916 V
site spacing = 2.8 A, n = 0.14728 A^-2
n e = 236.0 microC/cm^2
eps_r = 80.0, c = 0.1 M = 6.0221e-05 A^-3, Debye length = 9.711 A
C_H = 0.0125 e/(V A^2), sigma0 = 2.33931e-03 e/A^2
C0 = 0.009807 e/(V A^2) = 15.71 microF/cm^2
lever n/C0 = 15.018 V per monolayer
E0 = 0.3 V, U_H = 0.25 V, U_O = 0.7 V, g_H = 0.3 eV, g_O = 0.2 eV
chi_H = -0.1 V, chi_O = 0.2 V (case A), 0.5 V (case B)
diffuse work at sigma = 0.004 e/A^2: PB 1.504971e-04, formula 1.504971e-04 eV/A^2
convexity number, case A = 0.0176 (dimensionless)
convexity number, case B = 0.0966 (dimensionless)
case A (E in V SHE, charges in e/A^2, slopes in V per pH)
pH 1: pzfc 0.2987, pztc 0.3414, gap +0.0427 V
  at pzfc: th_H 1.277e-02, th_O 1.627e-06, Q -1.880e-03
  at pztc: th_H 2.785e-03, th_O 8.459e-06, sigma +4.089e-04
  slopes: pzfc +0.0026, pztc -0.0362; bound on gap 0.1917 V
  main: Q(pzfc) -3.01, sigma(pztc) +0.66 microC/cm^2
pH 3: pzfc 0.3000, pztc 0.2996, gap -0.0004 V
  at pzfc: th_H 1.424e-04, th_O 1.731e-04, Q +4.512e-06
  at pztc: th_H 1.446e-04, th_O 1.705e-04, sigma -3.816e-06
  slopes: pzfc +0.0001, pztc -0.0091; bound on gap 0.0005 V
pH 5: pzfc 0.3034, pztc 0.2553, gap -0.0481 V
  at pzfc: th_H 1.230e-06, th_O 1.703e-02, Q +2.508e-03
  at pztc: th_H 8.021e-06, th_O 3.030e-03, sigma -4.450e-04
  slopes: pzfc +0.0077, pztc -0.0376; bound on gap 0.2557 V
pH 7: pzfc 0.4268, pztc 0.1656, gap -0.2612 V
  at pzfc: th_H 3.758e-11, th_O 6.340e-01, Q +9.338e-02
  at pztc: th_H 2.555e-06, th_O 9.171e-03, sigma -1.350e-03
  slopes: pzfc +0.1069, pztc -0.0494; bound on gap 9.5213 V
  main: Q(pzfc) +149.61, sigma(pztc) -2.16 microC/cm^2
pH 11: pzfc 0.5000, pztc -0.0455, gap -0.5455 V
  at pzfc: th_H 3.433e-20, th_O 9.999e-01, Q +1.473e-01
  at pztc: th_H 8.762e-07, th_O 2.443e-02, sigma -3.599e-03
  slopes: pzfc +0.0000, pztc -0.0547; bound on gap 15.0170 V
dilute form pH 1: a 588.4, A 0.01428, theta 2.7809e-03, pztc 0.3415 V
no dipoles, pH 1: pzfc 0.3000 V, pztc 0.3413 V
coincidence: theta* 1.5700e-04, U* 0.47499 V RHE, pH* 2.9577
case B: window for chi_O 0.3028 to 1.8888 V
folds: theta 0.9054, 0.0946; pH 3.151, 5.301
pH 4 pzfc: 0.3009 V SHE, 0.5375 V RHE, th_O 0.0018
pH 4 pzfc: 0.5840 V SHE, 0.8206 V RHE, th_O 0.5680
pH 4 pzfc: 0.7974 V SHE, 1.0340 V RHE, th_O 0.9948
pH 4 pztc: 0.2858 V SHE
middle pzfc: K 0.04488 eV/A^2, D 4.3260 V^2
middle pzfc: dsigma/dE -0.00665, dQ/dE 0.4876 e/(V A^2)
finished without a failed check
```
